**Orbital nuclear relaxation by Weyl electrons**

For ideal ballistic Weyl electrons, 1/(T1T) is proportional to the thermal average of E² ln(2|E|/ħω0), where E is the energy from the node and ω0 is the nuclear resonance frequency. This gives T² or μ² times a logarithm, with μ the chemical potential. The program asserts the closed angular integral and its prefactor against golden-rule sums built from spin projection matrices, for intraband and interband transitions. It also asserts the nuclear rate equation, both limits of the energy integral, and the loss of frequency dependence when the orbital field is cut at a finite radius. Further assertions cover the transverse conductivity, the finite-path logarithm and the self-screened logarithm. For the two-node example at μ = 50 meV, the logarithm falls from 13.09 in the ideal model to 9.27 in the asymptotic formula for clean screening and 6.23 with a 1 µm mean free path. The printed cyclotron radius of 33 nm at 5 T shows that orbit bending, which the program does not model, would intervene first in that field.

## Verification by program

```python
"""Nuclear relaxation by the long-range orbital field of Weyl electrons.

Result under test (g nodes, velocity v, nuclear gyromagnetic ratio gamma):
  1/(T1 T) = g gamma^2 mu0^2 e^2 kB / (12 pi^3 hbar (hbar v)^2)
             * integral dE (-df/dE) E^2 ln(2|E| / (hbar omega0)).
E: energy from the node, f: Fermi function, omega0: nuclear resonance
frequency, k: wave number, q: momentum transfer, tau: relaxation time.
Tests use units hbar = v = e = mu0 = 1; the example uses SI units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def strength(spin1, spin2, a):
    """|<u2| a.sigma |u1>|^2 for spinors polarized along spin1 and spin2."""
    p1 = 0.5 * (np.eye(2) + np.einsum('...i,ijk->...jk', spin1, PAULI))
    p2 = 0.5 * (np.eye(2) + np.einsum('...i,ijk->...jk', spin2, PAULI))
    m = np.einsum('...i,ijk->...jk', a, PAULI)
    return np.trace(p2 @ m @ p1 @ m, axis1=-2, axis2=-1).real


def field_noise_kernel(e1, e2, radius=None, n=300):
    """Golden-rule noise of B_x per initial energy, summed over directions.
    If radius is given, the Biot-Savart field is cut off beyond it."""
    k1, k2 = abs(e1), abs(e2)
    t, wt = gauss(np.log(abs(k1 - k2)), np.log(k1 + k2), n)
    q = np.exp(t)
    c = np.clip((k1**2 + k2**2 - q**2) / (2 * k1 * k2), -1, 1)
    s = np.sqrt(1 - c**2)
    weight = wt * q**2 / (k1 * k2)
    if radius is not None:
        weight = weight * (1 - np.sinc(q * radius / np.pi))**2
    phi = 2 * np.pi * np.arange(6) / 6
    total = 0.0
    for z, wz in zip(*gauss(-1, 1, 4)):
        r = np.sqrt(1 - z * z)
        for p in phi:
            n1 = np.array([r * np.cos(p), r * np.sin(p), z])
            a1 = np.array([z * np.cos(p), z * np.sin(p), -r])
            b1 = np.array([-np.sin(p), np.cos(p), 0.0])
            ring = np.cos(phi)[:, None] * a1 + np.sin(phi)[:, None] * b1
            n2 = c[:, None, None] * n1 + s[:, None, None] * ring
            qv = k2 * n2 - k1 * n1
            a = np.stack([0 * qv[..., 0], qv[..., 2], -qv[..., 1]], axis=-1)
            b2 = strength(np.sign(e1) * n1, np.sign(e2) * n2, a)
            b2 = b2 / q[:, None]**4
            total += wz * (2 * np.pi / 6)**2 * np.sum(weight[:, None] * b2)
    return 2 * np.pi / (2 * np.pi)**6 * k1**2 * k2**2 * total


# Fourier transform of r/r^3, cut at a radius, by direct quadrature
q_test, r_cut = 1.3, 9.0
rr, wr = gauss(0, r_cut, 80)
uu, wu = gauss(-1, 1, 80)
ft = 2 * np.pi * np.sum(wr[:, None] * wu * uu * np.sin(q_test * rr[:, None] * uu))
ft_formula = 4 * np.pi / q_test * (1 - np.sin(q_test * r_cut) / (q_test * r_cut))
assert abs(ft - ft_formula) < 1e-9

# nuclear rate equation: 1/T1 = gamma^2 S_xx for several spins
for spin in (0.5, 1.5, 2.5):
    m = np.arange(spin, -spin - 1, -1)
    up = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    ix, iy = (up + up.T) / 2, (up - up.T) / 2j
    rates = abs(ix)**2 + abs(iy)**2
    master = rates - np.diag(rates.sum(axis=0))
    assert np.allclose(m @ master, -m)

# closed angular integral with its prefactor, intraband and interband
for e1, e2 in ((1.0, 1.2), (0.4, 1.5), (-1.3, -1.0), (-0.1, 0.3), (1.0, 1.001)):
    closed = e1 * e2 * np.log(abs((e1 + e2) / (e2 - e1))) / (12 * np.pi**3)
    assert abs(field_noise_kernel(e1, e2) / closed - 1) < 1e-6

# the logarithm comes from distance: cut the field at a finite radius
unit = 1 / (12 * np.pi**3)
cut_10 = field_noise_kernel(1, 1 + 1e-5, 10.0, 1500) / unit
cut_100 = field_noise_kernel(1, 1 + 1e-5, 100.0, 1500) / unit
cut_100_fast = field_noise_kernel(1, 1 + 1e-4, 100.0, 1500) / unit
full_slow = field_noise_kernel(1, 1 + 1e-5) / unit
full_fast = field_noise_kernel(1, 1 + 1e-4) / unit
assert abs(cut_100 - cut_10 - np.log(10)) < 0.02   # corrections ~ 1/(kR)^2
assert abs(cut_100 - cut_100_fast) < 2e-3
assert abs(full_slow - full_fast - np.log(10)) < 1e-3


def energy_integral(m, w):
    """One-sided energy integral over (kB T)^2: electrons gain hbar omega0.
    The exact 1/T1 averages this with the reverse process.
    m = mu/kT, w = hbar omega0/kT."""
    def integrand(x):
        occ = expit(m - x) * expit(x + w - m)
        return occ * x * (x + w) * np.log(abs((2 * x + w) / w))
    lo, hi = m - 45.0, m + 45.0
    inner = [p for p in (-1, -w, -w / 2, 0, 1, m - 6, m, m + 6) if lo < p < hi]
    edges = sorted(set([lo, hi] + inner))
    return sum(quad(integrand, a, b, limit=200, epsabs=1e-11, epsrel=1e-9)[0]
               for a, b in zip(edges[:-1], edges[1:]))


c_node = float(1.5 - mp.euler + mp.log(2) + mp.zeta(2, derivative=1) / mp.zeta(2))
w_test = 1e-4
node_limit = np.pi**2 / 3 * (np.log(2 / w_test) + c_node)
assert abs(energy_integral(0.0, w_test) / node_limit - 1) < 2e-4  # O(w) terms
log_test = np.log(2 * 60 / w_test)
doped_limit = 60**2 * log_test + np.pi**2 / 3 * (log_test + 1.5)
assert abs(energy_integral(60.0, w_test) / doped_limit - 1) < 2e-4

# contact coupling: fourth moment of energy instead of the second
m4 = quad(lambda x: x**4 * expit(x - 2) * expit(2 - x), -45, 50,
          points=[0, 2], limit=200)[0]
assert abs(m4 / (2**4 + 2 * np.pi**2 * 2**2 + 7 * np.pi**4 / 15) - 1) < 1e-7

# transverse conductivity of one node from the Kubo formula, broadened deltas
eta, q_k = 0.02, 0.5
kk, wk = gauss(0.88, 1.12, 120)
uk, wuk = gauss(-1, 1, 800)
K, U = np.meshgrid(kk, uk, indexing='ij')
Kq = np.sqrt(K**2 + q_k**2 + 2 * K * q_k * U)
deltas = np.exp(-((K - 1)**2 + (Kq - 1)**2) / (2 * eta**2)) / (2 * np.pi * eta**2)
sig_kubo = 0.0
for p in 2 * np.pi * np.arange(3) / 3:
    S = np.sqrt(1 - U**2)
    kv = np.stack([K * S * np.cos(p), K * S * np.sin(p), K * U], axis=-1)
    kqv = kv + np.array([0, 0, q_k])
    st = strength(kv / K[..., None], kqv / Kq[..., None], np.array([1.0, 0, 0]))
    sig_kubo += 2 * np.pi / 3 * np.sum(wk[:, None] * wuk * K**2 * deltas * st)
sig_kubo *= np.pi / (2 * np.pi)**3
sig_formula = (1 + q_k**2 / 4) / (8 * np.pi * q_k)
assert abs(sig_kubo / sig_formula - 1) < 5e-3      # broadening error ~ eta^2

# semiclassical conductivity / C, with c = 1/tau - i omega and v = 1
lu, wlu = gauss(np.log(1e-12), 0.0, 700)
u_nodes = np.exp(lu)


def sigma_over_c(q, c):
    den = c**2 + (q[:, None] * u_nodes)**2
    return 2 * c / np.pi * np.sum(wlu * u_nodes * (1 - u_nodes**2) / den, axis=1)


def log_factor(c, q_top, q_screen=0.0):
    t, wt = gauss(np.log(1e-6), np.log(q_top), 700)
    q = np.exp(t)
    s = sigma_over_c(q, c)
    return np.sum(wt * q * (s * q**2 / (q**2 - 1j * q_screen**3 * s)).real)


for c in (1 - 0.7j, 1 - 0.001j, 0.5 - 1j):
    assert abs(log_factor(c, 1e4) - (np.log(1e4 / abs(c)) - 0.5)) < 1e-3
# self-screening; corrections are of order 1/(q_screen * path)
screen_fast = log_factor(1 - 1j, 1e6, 1e3)
screen_slow = log_factor(1 - 0.001j, 1e6, 1e2)     # omega lower by 1000
assert abs(screen_fast - np.log(1e3)) < 0.02
assert abs(screen_slow - screen_fast - np.log(1000) / 3) < 0.05

# worked example in SI units
hbar, kB, e, mu0 = sc.hbar, sc.k, sc.e, sc.mu_0
nodes, v, gamma = 2, 3.0e5, 2 * np.pi * 10e6
omega0, path, field = 2 * np.pi * 50e6, 1.0e-6, 5.0
prefactor = nodes * gamma**2 * mu0**2 * e**2 * kB / (12 * np.pi**3 * hbar * (hbar * v)**2)


def rate_over_t(mu_ev, temp):
    kt = kB * temp
    return prefactor * kt**2 * energy_integral(mu_ev * e / kt, hbar * omega0 / kt)


print(f"Number of nodes: {nodes}")
print(f"Velocity v: {v:.3e} m/s")
print(f"gamma/2pi: {gamma / (2e6 * np.pi):.1f} MHz/T")
print(f"Resonance frequency: {omega0 / (2e6 * np.pi):.1f} MHz")
print(f"hbar*omega0: {hbar * omega0 / e * 1e6:.4f} micro-eV")
print(f"Prefactor (energies in eV): {prefactor * e**2:.4e} 1/(s K eV^2)")
print(f"Node constant c: {c_node:.5f}")
for mu_ev in (0.025, 0.05, 0.1):
    rate = rate_over_t(mu_ev, 10.0)
    lam = np.log(2 * mu_ev * e / (hbar * omega0))
    low_t = prefactor * (mu_ev * e)**2 * lam
    print(f"mu={1e3 * mu_ev:.0f} meV, T=10 K: logarithm {lam:.3f}")
    print(f"  1/(T1 T) one-sided integral: {rate:.4e} 1/(s K)")
    print(f"  1/(T1 T) low-T formula: {low_t:.4e} 1/(s K)")
for temp in (50.0, 100.0, 200.0):
    rate = rate_over_t(0.0, temp)
    bracket = np.log(2 * kB * temp / (hbar * omega0)) + c_node
    formula = prefactor * np.pi**2 / 3 * (kB * temp)**2 * bracket
    assert abs(rate / formula - 1) < 1e-4
    print(f"mu=0, T={temp:.0f} K: log plus c {bracket:.3f}")
    print(f"  1/(T1 T) one-sided integral: {rate:.4e} 1/(s K)")

mu = 0.05 * e
kf = mu / (hbar * v)
C = nodes * e**2 * kf**2 / (8 * np.pi * hbar)
lam_ideal = np.log(2 * kf * v / omega0)
base = prefactor * mu**2
assert abs(2 * gamma**2 * mu0**2 * kB * C / (3 * np.pi**2) / base - 1) < 1e-10
q_s = (mu0 * omega0 * C)**(1 / 3)
lam_screen = np.log(2 * kf / q_s) + 0.5
lam_path = np.log(2 * kf * v / np.hypot(omega0, v / path))
skin = np.sqrt(2 / (mu0 * omega0 * 4 * C * path / (3 * np.pi)))
radius_c = hbar * kf / (e * field)
assert q_s > 10 * omega0 / v and 1 / path > q_s and radius_c < path
print("Cutoffs for mu=50 meV, low-T formulas:")
print(f"Fermi wave number k: {kf * 1e-9:.4f} 1/nm")
print(f"Conductivity constant C: {C:.4e} S/m^2")
print(f"Length v/omega0: {v / omega0 * 1e6:.1f} micrometre")
print(f"Screening length 1/q_s: {1e6 / q_s:.2f} micrometre")
print(f"Mean free path: {path * 1e6:.2f} micrometre")
print(f"Skin depth with this path: {skin * 1e6:.1f} micrometre")
print(f"Cyclotron radius at {field:.0f} T: {radius_c * 1e9:.1f} nm")
print(f"Logarithm, ideal: {lam_ideal:.3f}")
print(f"Logarithm, clean and screened: {lam_screen:.3f}")
print(f"Logarithm, finite path: {lam_path:.3f}")
print(f"1/(T1 T), ideal: {base * lam_ideal:.4e} 1/(s K)")
print(f"1/(T1 T), clean and screened: {base * lam_screen:.4e} 1/(s K)")
print(f"1/(T1 T), finite path: {base * lam_path:.4e} 1/(s K)")
print(f"T1*T, ideal: {1 / (base * lam_ideal):.4e} s K")
print(f"Field cut at R=10/k: logarithm {cut_10:.4f}")
print(f"Field cut at R=100/k: logarithm {cut_100:.4f}")
print(f"Same, frequency ten times higher: {cut_100_fast:.4f}")
print(f"Uncut field, hbar*omega0/E=1e-5: {full_slow:.4f}")
print(f"Uncut field, hbar*omega0/E=1e-4: {full_fast:.4f}")
print(f"Screened log gain, omega0/1000: {screen_slow - screen_fast:.4f}")
print("verified")
```

Running it gives:

```
Number of nodes: 2
Velocity v: 3.000e+05 m/s
gamma/2pi: 10.0 MHz/T
Resonance frequency: 50.0 MHz
hbar*omega0: 0.2068 micro-eV
Prefactor (energies in eV): 2.8882e-06 1/(s K eV^2)
Node constant c: 1.04597
mu=25 meV, T=10 K: logarithm 12.396
  1/(T1 T) one-sided integral: 2.2477e-08 1/(s K)
  1/(T1 T) low-T formula: 2.2376e-08 1/(s K)
mu=50 meV, T=10 K: logarithm 13.089
  1/(T1 T) one-sided integral: 9.4625e-08 1/(s K)
  1/(T1 T) low-T formula: 9.4510e-08 1/(s K)
mu=100 meV, T=10 K: logarithm 13.782
  1/(T1 T) one-sided integral: 3.9822e-07 1/(s K)
  1/(T1 T) low-T formula: 3.9806e-07 1/(s K)
mu=0, T=50 K: log plus c 11.684
  1/(T1 T) one-sided integral: 2.0610e-09 1/(s K)
mu=0, T=100 K: log plus c 12.377
  1/(T1 T) one-sided integral: 8.7331e-09 1/(s K)
mu=0, T=200 K: log plus c 13.070
  1/(T1 T) one-sided integral: 3.6888e-08 1/(s K)
Cutoffs for mu=50 meV, low-T formulas:
Fermi wave number k: 0.2532 1/nm
Conductivity constant C: 1.2419e+12 S/m^2
Length v/omega0: 954.9 micrometre
Screening length 1/q_s: 12.68 micrometre
Mean free path: 1.00 micrometre
Skin depth with this path: 98.0 micrometre
Cyclotron radius at 5 T: 33.3 nm
Logarithm, ideal: 13.089
Logarithm, clean and screened: 9.268
Logarithm, finite path: 6.227
1/(T1 T), ideal: 9.4510e-08 1/(s K)
1/(T1 T), clean and screened: 6.6917e-08 1/(s K)
1/(T1 T), finite path: 4.4965e-08 1/(s K)
T1*T, ideal: 1.0581e+07 s K
Field cut at R=10/k: logarithm 2.8840
Field cut at R=100/k: logarithm 5.1825
Same, frequency ten times higher: 5.1830
Uncut field, hbar*omega0/E=1e-5: 12.2062
Uncut field, hbar*omega0/E=1e-4: 9.9045
Screened log gain, omega0/1000: 2.2951
verified
```
